## Definitions and conventions

Hartree atomic units are used. The ground state is a closed-shell singlet, the orbitals are real, only singlet excitations are treated, and the basis is finite. The density response of a system with eigenstates $\Psi_I$ and excitation energies $\omega_I=E_I-E_0$ is
$$\chi=\sum_I n_I(\mathbf r)n_I(\mathbf r')\Big[\frac1{\omega-\omega_I}-\frac1{\omega+\omega_I}\Big]=\sum_I\frac{2\omega_I\,n_In_I}{z-\omega_I^2},$$
with $n_I=\langle\Psi_0|\hat n|\Psi_I\rangle$ and $z=\omega^2$. Poles are counted in $z$, so the pair $\pm\omega_I$ counts once.

The Kohn–Sham (KS) system has the same ground-state density and a Hamiltonian $H_s$ without interaction. A singlet single excitation $q=i\to a$ is $|q\rangle=(a^\dagger_{a\uparrow}a_{i\uparrow}+a^\dagger_{a\downarrow}a_{i\downarrow})|0\rangle/\sqrt2$, with frequency $\nu_q=\epsilon_a-\epsilon_i>0$. Each spin term gives $\Phi_q=\phi_i\phi_a$, so $\langle0|\hat n|q\rangle=\sqrt2\,\Phi_q$. A double $|D\rangle$ differs from $|0\rangle$ in two spin orbitals and $\hat n$ moves one electron, so $\langle0|\hat n|D\rangle=0$. With $N$ singles,
$$\chi_s=\sum_{q=1}^N\frac{4\nu_q\,\Phi_q\Phi_q}{z-\nu_q^2}=\Phi X_s\Phi^T,\qquad X_s=\mathrm{diag}\,\frac{4\nu_q}{z-\nu_q^2},$$
where $\Phi$ is the row of functions $\Phi_q$. The kernel $f=f_{Hxc}$ is defined by the Dyson equation $\chi=\chi_s+\chi_sf\chi$, and $K_{qq'}=[q|f|q']=\iint\Phi_qf\Phi_{q'}$. A kernel is adiabatic if it does not depend on $\omega$; it is taken real and symmetric.

Put $\chi=\Phi X\Phi^T$ in the Dyson equation. The right side becomes $\Phi(X_s+X_sKX)\Phi^T$, so $X=X_s+X_sKX$ solves it, whether or not the $\Phi_q$ are linearly independent. Multiplying by $X_s^{-1}$ on the left and $X^{-1}$ on the right gives
$$X^{-1}=X_s^{-1}-K=\tfrac14\nu^{-1/2}(z-\Omega)\nu^{-1/2},\qquad\Omega=\nu^2+4\sqrt\nu K\sqrt\nu,$$
with $\nu$ the diagonal matrix of the $\nu_q$. This $\Omega$ is the Casida matrix.

For order counting the interaction $w$ is proportional to $\lambda$. Then $H=H_s+V$ with $V=\hat W-\sum v_{Hxc}=O(\lambda)$, and $H_{AB}$ denotes the true Hamiltonian between KS configurations. Two statements are derived.

(A) An adiabatic kernel gives $\chi$ at most $N$ poles. The number is $N$ unless singles of equal frequency have linearly dependent $\Phi_q$, which symmetry can force, as in linear molecules.

(B) Let one single $q$ and one double $D$ have KS energies within $O(\lambda)$ of each other, and let all other configurations that couple to them be $O(1)$ away. Then for $|\omega-\nu_q|=O(\lambda)$, at a distance of order $\lambda$ from $\omega_D=H_{DD}-H_{00}$,
$$2[q|f(\omega)|q]=H_{qq}-H_{00}-\nu_q+\frac{H_{qD}^2}{\omega-\omega_D}+O(\lambda^2).$$

## First derivation: eigenstates and inversion of the response

### Pole count

For static $K$ the matrix $\Omega$ is real, symmetric and independent of $z$, with orthonormal eigenvectors $F_I$ and eigenvalues $\Omega_I$, $I=1,\dots,N$. Inverting $X^{-1}$ gives $X=4\sqrt\nu(z-\Omega)^{-1}\sqrt\nu$, and so
$$\chi=\sum_{I=1}^N\frac{4\rho_I\rho_I}{z-\Omega_I},\qquad\rho_I=\sum_q\Phi_q\sqrt{\nu_q}F_{qI}.$$
The sum has $N$ terms, which proves (A); a degenerate eigenvalue is counted with the rank of its residue. A term is missing if $\rho_I=0$. Then $(K\sqrt\nu F_I)_q=[q|f|\rho_I]=0$, so $\Omega F_I=\nu^2F_I$, and $F_I$ has components only on singles of one common frequency whose $\Phi_q$ are linearly dependent. Linear dependence without degeneracy removes no pole. A negative $\Omega_I$ is an instability at imaginary frequency and does not alter the count.

In a complete basis both counts are infinite, and the useful form of (A) is local. By Weyl's inequality the ordered eigenvalues of $\Omega$ differ from the ordered $\nu_q^2$ by no more than the norm of $4\sqrt\nu K\sqrt\nu$. If that norm is less than half the gap isolating $\nu_q^2$, the window around $\nu_q^2$ holds one eigenvalue, however many true states lie in it.

### The two mixed states

Degenerate perturbation theory in $V$ gives two states $I=a,b$, $\omega_a<\omega_b$, with $\Psi_I=m_I|q\rangle+d_I|D\rangle+O(\lambda)$. The vectors $(m_I,d_I)$ diagonalize $H$ in the space $\{q,D\}$. Coupling to any other configuration is $O(\lambda)$ over an $O(1)$ denominator, which changes the states at $O(\lambda)$ and the energies at $O(\lambda^2)$. In the same way $\Psi_0=|0\rangle+O(\lambda)$ and $E_0=H_{00}+O(\lambda^2)$. To this order $\omega_{a,b}$ are the eigenvalues of
$$\begin{pmatrix}H_{qq}-H_{00}&H_{qD}\\H_{qD}&\omega_D\end{pmatrix}.$$
The columns and the rows of the eigenvector matrix are orthonormal, so $m_a^2+m_b^2=1$, $d_a^2=m_b^2$, $d_b^2=m_a^2$ and $m_ad_a=-m_bd_b$. Rebuilding the matrix from its spectrum gives
$$H_{qq}-H_{00}=m_a^2\omega_a+m_b^2\omega_b\equiv\bar\omega,\qquad\omega_D=m_b^2\omega_a+m_a^2\omega_b,$$
$$H_{qD}=m_ad_a(\omega_a-\omega_b),\qquad H_{qD}^2=m_a^2m_b^2(\omega_b-\omega_a)^2.$$

Expand $n_I=\sum_qt_{qI}\Phi_q$. This assumes that the $\Phi_q$ span the number-conserving density changes, as they do on a grid; they are also taken as independent for now. The double carries no transition density, so $t_{qI}=\sqrt2\,m_I+O(\lambda)$, and $t_{rI}=O(\lambda)$ for the other singles $r$. In the window the resonant terms $t_{qI}^2/(\omega-\omega_I)$ are $O(1/\lambda)$, while the antiresonant terms and those of distant states are $O(1)$:
$$X_{qq}=\frac{2m_a^2}{\omega-\omega_a}+\frac{2m_b^2}{\omega-\omega_b}+O(1).$$
The kernel needs $(X^{-1})_{qq}=1/(X_{qq}-X_{qr}X_{rr}^{-1}X_{rq})$, with $r$ the block of other singles. Here $X_{qr}\sim t_{qI}t_{rI}/(\omega-\omega_I)=O(1)$, and $X_{rr}$ equals its KS value, $O(1)$ and invertible, plus $O(\lambda)$. The correction is $O(1)$, a relative change $O(\lambda)$ of a quantity $1/X_{qq}=O(\lambda)$. For the KS part,
$$2(X_s^{-1})_{qq}=\frac{(\omega-\nu_q)(\omega+\nu_q)}{2\nu_q}=\omega-\nu_q+\frac{(\omega-\nu_q)^2}{2\nu_q},$$
and the last term is $O(\lambda^2)$. Hence $2K_{qq}=\omega-\nu_q-2/X+O(\lambda^2)$, with $X$ now the two-pole form.

If $\Phi_q$ lies in the span of the others, write $\chi=X\Phi_q\Phi_q+\chi_{\rm rest}$ at leading order. The Sherman–Morrison formula gives $[q|\chi^{-1}|q]=s/(1+Xs)=1/(X+1/s)$ with $s=[q|\chi_{\rm rest}^{-1}|q]$. The conclusion survives when $1/s=O(1)$ in the window, for $\chi$ and $\chi_s$ alike.

### Inversion

Over a common denominator,
$$\frac2X=\frac{(\omega-\omega_a)(\omega-\omega_b)}{m_a^2(\omega-\omega_b)+m_b^2(\omega-\omega_a)}=\frac{(\omega-\omega_a)(\omega-\omega_b)}{\omega-\omega_D}.$$
So $X$ has a zero at $\omega_D$, between the two poles. For a static kernel the scalar $1/X$ is linear in $z$ and $X$ has no zero, so no static value of $K_{qq}$ can give this response. Divide the numerator $p(\omega)$ by $\omega-\omega_D$: $p(\omega)=(\omega-\omega_D)(\omega-u)+p(\omega_D)$. The terms linear in $\omega$ require $u=\omega_a+\omega_b-\omega_D=\bar\omega$. The remainder follows from $\omega_D-\omega_a=m_a^2(\omega_b-\omega_a)$ and $\omega_D-\omega_b=-m_b^2(\omega_b-\omega_a)$, so $p(\omega_D)=-H_{qD}^2$. Therefore
$$2K_{qq}=\omega-\nu_q-\Big[\omega-\bar\omega-\frac{H_{qD}^2}{\omega-\omega_D}\Big]=\bar\omega-\nu_q+\frac{H_{qD}^2}{\omega-\omega_D},$$
which is (B). The terms in $\omega$ cancel because $m_a^2+m_b^2=1$. The residue is positive.

The true pole lies $O(\lambda^2)$ from $\omega_D$. At distance $\delta$ this changes the kernel by about $H_{qD}^2\,O(\lambda^2)/\delta^2$, which is $O(\lambda^2)$ for $\delta\sim\lambda$ and grows without bound as $\delta\to0$. This is the reason for the distance condition in (B).

## Second derivation: partitioning of the resolvent

### Elimination of a block

For a symmetric matrix $M$ with blocks $P$ and $Q$, the equations for $G=(y-M)^{-1}$ are $(y-M_{PP})G_{PP}-M_{PQ}G_{QP}=1$ and $-M_{QP}G_{PP}+(y-M_{QQ})G_{QP}=0$. The second gives $G_{QP}=(y-M_{QQ})^{-1}M_{QP}G_{PP}$, and the first then gives
$$G_{PP}^{-1}=y-M_{PP}-M_{PQ}(y-M_{QQ})^{-1}M_{QP}.$$
The same elimination in the determinant gives $\det(y-M)=\det(y-M_{QQ})\det G_{PP}^{-1}$.

### Pole count

Poles of $X$ are zeros of $\det[z-\Omega(z)]$. For a static kernel this is a polynomial of degree $N$, which is (A). Now let $f=f_0+b\,g(\mathbf r)g(\mathbf r')/(z-c)$ with $b>0$. With $\gamma_q=\int\Phi_qg$ and $\beta_q=2\sqrt{b\nu_q}\,\gamma_q$, the definition of $\Omega$ gives $\Omega(z)=\Omega_0+\beta\beta^T/(z-c)$. This is the eliminated form of the static bordered matrix
$$B=\begin{pmatrix}\Omega_0&\beta\\\beta^T&c\end{pmatrix},\qquad\det(z-B)=(z-c)\det[z-\Omega(z)].$$
$X$ is the $P$ block of $(z-B)^{-1}$ between factors $2\sqrt\nu$, so it has at most $N+1$ poles. A simple pole in $z$ whose residue is positive semidefinite and of rank $r$ is a sum of $r$ such terms and adds at most $r$. Read backwards, an excitation beyond the $N$ singles is an extra row of a static matrix, and removing the row leaves a pole in the kernel. The program checks these counts in exact rational arithmetic on the Dyson equation, with four singles in a three-dimensional density space: 4 poles for a static kernel, 3 when two singles are degenerate with proportional $\Phi_q$, and 5 with a rank-one kernel pole.

### The kernel as an eliminated double

With $\delta\hat n=\hat n-\langle\hat n\rangle$, inserting the eigenstates shows that the resonant half of the Lehmann sum is
$$\chi_{\rm res}=\langle\Psi_0|\delta\hat n(\mathbf r)\,(\omega+E_0-H)^{-1}\,\delta\hat n(\mathbf r')|\Psi_0\rangle.$$
At leading order $\delta\hat n|\Psi_0\rangle=\sqrt2\sum_q\Phi_q|q\rangle$, which lies in the space $P$ of singles. So $X=2G_{PP}$ with $M=H$, $y=\omega+E_0$, and in the same approximation $X_s=2(\omega-\nu)^{-1}$. The dropped antiresonant half is $O(1)$. The $O(\lambda)$ correction to $\delta\hat n|\Psi_0\rangle$ enters multiplied by a resolvent of size $O(1/\lambda)$, which is again $O(1)$. Both are $O(\lambda^2)$ in the $qq$ element of the inverse, by the counting used in the first derivation. From $K=X_s^{-1}-X^{-1}$,
$$2K=\omega-\nu-G_{PP}^{-1}=H_{PP}-E_0-\nu+H_{PQ}(\omega+E_0-H_{QQ})^{-1}H_{QP},$$
where $Q$ holds $|0\rangle$, the doubles and higher configurations. In the eigenbasis $|\mu\rangle$ of $H_{QQ}$ the $qq$ element of the last term is $\sum_\mu H_{q\mu}^2/(\omega+E_0-E_\mu)$. $H_s$ is diagonal in configurations, so $H_{q\mu}=V_{q\mu}=O(\lambda)$ and each numerator is $O(\lambda^2)$. A term reaches $O(\lambda)$ when its denominator is $O(\lambda)$, which by assumption happens for one $\mu$, with $E_\mu=H_{DD}+O(\lambda^2)$ and $H_{q\mu}=H_{qD}+O(\lambda^2)$. Setting $E_0=H_{00}+O(\lambda^2)$ gives (B) again. Discarding the $Q$ term leaves the static $N\times N$ matrix $H_{PP}-E_0$ with its $N$ roots.

## Comparison of assumptions

For (A) the first route uses the symmetry of $K$ to diagonalize $\Omega$, and it yields the condition for a missing pole. The second uses the degree of a determinant, which needs no symmetry, and it yields the bound for kernels with poles. Neither needs weak interaction; both need a finite set of singles.

For (B) both routes assume the scale separation in $\lambda$, keep the resonant half of $\chi$, and replace $E_0$ by $H_{00}$. The first assumes from the start that two eigenstates exhaust the strength of $q$. Its inversion is an identity for any two-pole function with weights summing to one, so exact frequencies and normalized exact weights of $\Phi_q$ may be inserted without Hamiltonian elements between KS configurations; only $\nu_q$ is still needed from the KS system. It shows that the kernel pole is a zero of the response. The second needs no eigenstates and displays the neglected terms as a sum. It covers several nearby doubles at once, one pole for each eigenvalue of $H_{QQ}$ in the window whose $H_{q\mu}$ is nonzero. It relies on the leading form of $\delta\hat n|\Psi_0\rangle$, and when the $\Phi_q$ are dependent its matrix $K$ reproduces $\chi$ to this order without being shown to be the matrix of a kernel $f(\mathbf r,\mathbf r')$. Both fail when the interaction is comparable to the level spacing, and the scalar equation for the roots fails when a second single of the same symmetry enters the window.

## Roots, weights and dressing

The poles solve $2/X=\omega-\nu_q-2K_{qq}(\omega)=0$. Multiplying by $\omega-\omega_D$ gives $(\omega-\bar\omega)(\omega-\omega_D)=H_{qD}^2$, so
$$\omega_{a,b}=\frac{\bar\omega+\omega_D}2\mp\sqrt{\frac{(\bar\omega-\omega_D)^2}4+H_{qD}^2}.$$
Near a root $X/2\approx m_I^2/(\omega-\omega_I)$, so $1/m_I^2$ is the slope of $2/X$:
$$m_I^2=\frac1{1-2\partial_\omega K_{qq}}=\Big[1+\frac{H_{qD}^2}{(\omega_I-\omega_D)^2}\Big]^{-1}.$$
A static kernel has zero slope and puts weight 1 on one line. For $\bar\omega=\omega_D$ the roots lie at $\pm|H_{qD}|$ from the pole with weight $1/2$ each. For $|H_{qD}|\ll|\bar\omega-\omega_D|$ one root approaches $\omega_D$ with weight $H_{qD}^2/(\bar\omega-\omega_D)^2$, and the other approaches $\bar\omega$. The weights are the shares of spectral strength, up to $O(\lambda)$, for a one-body probe whose element $\langle0|\hat O|q\rangle$ is $O(1)$.

Take two electrons, $|0\rangle=\phi_0\phi_0$, $|q\rangle=(\phi_0\phi_q+\phi_q\phi_0)/\sqrt2$, $|D\rangle=\phi_1\phi_1$ with $q\ne1$. Let $h$ be the kinetic plus external operator and $(ab|cd)=\iint\phi_a\phi_b\,w\,\phi_c\phi_d$. Direct evaluation gives
$$H_{00}=2h_{00}+(00|00),\qquad H_{qq}=h_{00}+h_{qq}+(00|qq)+(0q|0q),$$
$$H_{DD}=2h_{11}+(11|11),\qquad H_{qD}=\sqrt2\,(01|q1).$$
The one-body part of $H_{qD}$ vanishes because $\phi_1$ is orthogonal to $\phi_0$ and $\phi_q$. For one doubly occupied orbital, exchange cancels half the Hartree potential, so $v_{Hx}=\int w\phi_0^2$ and $f_{Hx}=w/2$. With $\Delta_q=\langle q|v_c|q\rangle-\langle0|v_c|0\rangle$ over orbitals, $\nu_q=h_{qq}-h_{00}+(00|qq)-(00|00)+\Delta_q$. Subtraction gives
$$H_{qq}-H_{00}-\nu_q=(0q|0q)-\Delta_q=2[q|f_{Hx}|q]-\Delta_q,$$
$$\omega_D-2\nu_1=(11|11)+(00|00)-2(00|11)-2\Delta_1.$$
Correlation begins at second order in $w$, so $\Delta=O(\lambda^2)$. The static part of (B) is then the adiabatic exact-exchange element. The pole differs from the KS double $2\nu_1$ at first order, which is the scale of the splitting itself. Replacing the static part by an adiabatic approximation $f^A$ gives the dressed kernel,
$$2[q|f(\omega)|q]=2[q|f^A|q]+\frac{H_{qD}^2}{\omega-\omega_D},$$
accurate to $O(\lambda^2)$ if $f^A$ is right to first order. The exact static kernel qualifies: at $\omega=0$ every excitation is $O(1)$ away and the kernel is $f_{Hx}+O(\lambda^2)$. Any part of the double's effect already in $f(0)$ is of size $H_{qD}^2/\omega_D=O(\lambda^2)$.

### A form even in frequency

The true kernel depends on $z$, and (B) does not. Take one occupied orbital and $\hat O=\sum_jO(\mathbf r_j)$, $O=\phi_q/\phi_0$. Then $\int O\,n_I=\sum_{q'}t_{q'I}\int\phi_q\phi_{q'}=t_{qI}$. For local potentials and interaction, $\hat O$ commutes with all but the kinetic energy, so $\sum_I\omega_It_{qI}^2=\frac12\langle[\hat O,[H,\hat O]]\rangle=\frac12\int n|\nabla O|^2$. This depends on $n$ alone and equals its KS value $2\nu_q$. Define $G_I^2=\omega_It_{qI}^2/2\nu_q$, so that $X_{qq}=4\nu_q\sum_IG_I^2/(z-\omega_I^2)$ with $\sum G_I^2=1$. If two states exhaust the sum and the coupling to other singles is neglected, the inversion above carries over with $\omega\to z$, $\omega_I\to\omega_I^2$, $m_I\to G_I$:
$$\nu_q^2+4\nu_qK_{qq}=z-\frac{4\nu_q}X=a+\frac{b'}{z-c},$$
with $a=\sum G_I^2\omega_I^2$, $c=G_b^2\omega_a^2+G_a^2\omega_b^2$ and $b'=G_a^2G_b^2(\omega_b^2-\omega_a^2)^2$. Keeping $t_{qI}^2=2m_I^2$ and restoring the antiresonant terms would give $X\to4\bar\omega/z$ at large $z$. The left side would then grow as $z(1-\nu_q/\bar\omega)$, because those weights break the sum rule at $O(\lambda)$.

## Worked example

Two electrons move in one dimension with $v=x^2/2+\gamma x^4$ and $w=\lambda e^{-(x-y)^2/2}$, $\lambda=0.2$, $\gamma=0.01$. The grid has 41 points, 40 singles and 861 singlet states, all found by diagonalization. The KS potential follows from $\phi_0=\sqrt{n/2}$. The $\Phi_q=\phi_0\phi_q$ are independent and span the number-conserving density changes, so $K(\omega)=X_s^{-1}-X^{-1}$ is computed without the approximations of (B). At $\gamma=0$ the centre-of-mass levels come out at 1 and 2 Ha, as the harmonic potential theorem requires. The single is $0\to2$ with $\nu_q=2.02775$ Ha, and the double is $(0\to1)^2$ with $2\nu_1=1.98593$ Ha.

Between 1.5 and 2.5 Ha the interacting system has two excitations, 1.98212 and 2.07426 Ha (53.94 and 56.44 eV). The Casida matrix built from the exact $K(0)$ has one, 2.03954 Ha (55.50 eV), which lies 0.057 Ha above the first and 0.035 Ha below the second.

From $H_{00}=1.156257$, $H_{qq}=3.198748$ and $H_{DD}=3.170273$ Ha come $\bar\omega=2.042491$ and $\omega_D=2.014016$ Ha, and $|H_{qD}|=0.044782$ Ha. The static part is $(0q|0q)-\Delta_q=0.013594+0.001150=0.014744$ Ha. The mean of $\bar\omega$ and $\omega_D$ is 2.028254, their half-difference is 0.014238, and $\sqrt{0.014238^2+0.044782^2}=0.046991$. The roots are 1.98126 and 2.07524 Ha (53.91 and 56.47 eV). Relative to the exact values they err by $-0.0009$ and $+0.0010$ Ha, about 1% of the exact splitting of 0.0921 Ha. With the exact-exchange static part they are 1.98086 and 2.07450 Ha, in error by $-0.0013$ and $+0.0002$ Ha.

For the upper root $\omega_b-\omega_D=0.061228$ Ha, so $m_b^2=1/(1+0.0020054/0.0037489)=0.651$ and $m_a^2=0.349$. Both states are even and dipole-dark, so the probe is $x_1^2+x_2^2$. The exact shares of $\omega_I|\langle0|\hat O|I\rangle|^2$ are 0.637 and 0.363.

The exact kernel has its pole at 2.01654 Ha, 0.0025 Ha above $\omega_D$ and 0.031 Ha above $2\nu_1$. Its residue in $2K_{qq}$ is $1.984\times10^{-3}$ Ha$^2$ against $H_{qD}^2=2.005\times10^{-3}$ Ha$^2$. At $\omega_D\mp2|H_{qD}|$ formula (B) gives $0.014744\mp0.022391=-0.0076$ and $0.0371$ Ha, and the exact values are $-0.0085$ and $0.0359$ Ha. The two states carry $\sum G_I^2=0.9997$, and the even form with normalized exact $G_I^2$ puts the pole at $\sqrt c=2.01611$ Ha, 0.0004 Ha below the exact one.

The exact $2K_{qq}(0)=0.0118$ Ha is 20% below the static part 0.0147 Ha, although the two agree at first order. The difference of 0.0029 Ha is within the bound $0.25\lambda^2$ that the program asserts at each $\lambda$, and it equals $0.07\lambda^2$ against a static part of $0.07\lambda$, a relative size of about $\lambda$. The pole term of (B) cannot account for this difference: at $\omega=0$ it is $O(\lambda^2)$, no larger in order than the neglected terms, and the dropped antiresonant half is as large as the resonant one. In the even form the pole term contributes $-b'/(2\nu_qc)$ to $2K_{qq}(0)$. With $b'\approx4\omega_D^2H_{qD}^2$, $c\approx\omega_D^2$ and $\nu_q\approx\omega_D$ this is $-2H_{qD}^2/\omega_D=-0.0020$ Ha, twice the resonant term alone. The remaining second-order terms were not separated.

The orders are checked numerically with $\gamma=\lambda/20$, which keeps the detuning $O(\lambda)$. From $\lambda=0.1$ to $0.05$ the splitting falls by a factor 1.99, and the combined error of frequencies, pole position and kernel values relative to the exact ones falls by 4.00. The ratio of the exact residue to $H_{qD}^2$ runs 0.989, 0.995, 0.998 and the error of the shares 0.015, 0.007, 0.004 for $\lambda=0.2,0.1,0.05$, both deviations falling by roughly a factor of two at each halving of $\lambda$.

## Output of the numerical check

The program is published apart. Its output:

```
rational model, 4 singles: poles static 4, with dark vector 3, rank-1 kernel pole 5
gamma=0, lam=0.2: deviation of centre-of-mass levels from 1, 2 Ha: 1.2e-14 Ha
grid: 41 points, spacing 0.32 bohr; singles 40, singlet states 861
lam, gamma: 0.200000, 0.010000 a.u.
exact E0, H00: 1.155502, 1.156257 Ha
KS nu_1, 2 nu_1, nu_q: 0.992967, 1.985935, 2.027748 Ha
Hqq, HDD, |HqD|: 3.198748, 3.170273, 0.044782 Ha
Hqq-H00, wD: 2.042491, 2.014016 Ha
static part Hqq-H00-nu_q: 0.014744 Ha
exact-exchange (0q|0q), v_c difference: 0.013594, -0.001150 Ha
exact 2[q|f(0)|q]: 0.011832 Ha
only pole in 1.5-2.5 Ha, exact static kernel: 2.039536 Ha
exact excitations: 1.982124, 2.074263 Ha
dressed, static part from H: 1.981263, 2.075244 Ha
dressed, static part exact exchange: 1.980859, 2.074498 Ha
static-kernel pole: 55.498588 eV
exact excitations: 53.936351, 56.443560 eV
dressed (H) excitations: 53.912908, 56.470273 eV
kernel pole exact, dressed: 2.016535, 2.014016 Ha
residue of 2[q|f|q] exact, HqD^2: 1.984046e-03, 2.005416e-03 Ha^2
sample frequencies wD -+ 2|HqD|: 1.924452, 2.103580 Ha
2[q|f|q] exact there: -0.008452, 0.035856 Ha
2[q|f|q] dressed there: -0.007647, 0.037135 Ha
single weights m^2: 0.348506, 0.651494 (dimensionless)
exact shares of x^2 strength: 0.363210, 0.636790 (dimensionless)
exact G^2 and their sum: 0.363414, 0.636281, 0.999695 (dimensionless)
sqrt(c) of even form from exact G^2, omega: 2.016106 Ha
lam=0.2: splitting 0.09214 Ha, max freq error 9.82e-04 Ha, error norm 3.214e-03 Ha
lam=0.2: residue ratio 0.9893, share error 0.0147
lam=0.1: splitting 0.04637 Ha, max freq error 2.53e-04 Ha, error norm 8.043e-04 Ha
lam=0.1: residue ratio 0.9951, share error 0.0073
lam=0.05: splitting 0.02326 Ha, max freq error 6.43e-05 Ha, error norm 2.012e-04 Ha
lam=0.05: residue ratio 0.9977, share error 0.0037
halving lam 0.1 -> 0.05: error norm ratio 3.998, splitting ratio 1.994
checks complete
```
